# Three forms of the hydrogenic 1s–2p dipole under scaled exponents: test program

```python
# Length, velocity and acceleration forms of the hydrogenic 1s-2p(m=0) dipole.
# Atomic units, fixed nucleus of charge Z, H = -Laplacian/2 - Z/r.
# Result under test: with omega = E(2p) - E(1s) = 3 Z^2/8,
#   D_L = <2p|z|1s>, D_V = -<2p|d/dz|1s>/omega, D_A = Z <2p|z/r^3|1s>/omega^2
# all equal 128 sqrt(2)/(243 Z) for exact functions. If both exponents are
# multiplied by s = 1 + eps, they become D/s, s D and s^2 D (omega, Z exact).
# Symbols: a = exponent of 1s, b = exponent of 2p.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh_tridiagonal

# Quadrature grid in r and cos(theta); the azimuth gives a factor 2 pi.
R_MAX = 80.0
nodes_r, weights_r = np.polynomial.legendre.leggauss(240)
nodes_c, weights_c = np.polynomial.legendre.leggauss(12)
r = (0.5 * R_MAX * (nodes_r + 1.0))[:, None]
cos_t = nodes_c[None, :]
X = r * np.sqrt(1.0 - cos_t**2)
Zc = r * cos_t
VOLUME = 2*np.pi * 0.5*R_MAX * weights_r[:, None] * weights_c[None, :] * r**2
STEP = 1e-20  # complex-step differentiation, free of cancellation


def orbital_1s(x, z, a):
    return np.sqrt(a**3 / np.pi) * np.exp(-a * np.sqrt(x*x + z*z))


def orbital_2p(x, z, b):
    return np.sqrt(b**5 / np.pi) * z * np.exp(-b * np.sqrt(x*x + z*z))


def d_dz(orbital, exponent):
    return np.imag(orbital(X, Zc + 1j*STEP, exponent)) / STEP


def d_dx(orbital, exponent):
    return np.imag(orbital(X + 1j*STEP, Zc, exponent)) / STEP


def elements(a, b, r_power=0):
    """Quadrature of <z>, <d/dz>, <z/r^3>, optionally weighted by r^r_power."""
    phi = orbital_1s(X, Zc, a)
    left = orbital_2p(X, Zc, b) * VOLUME * r**r_power
    return np.array([np.sum(left * Zc * phi),
                     np.sum(left * d_dz(orbital_1s, a)),
                     np.sum(left * Zc / r**3 * phi)])


def forms(raw, charge, omega):
    return np.array([raw[0], -raw[1]/omega, charge*raw[2]/omega**2])


def mean_energy(orbital, exponent, charge):
    psi = orbital(X, Zc, exponent)
    gradient2 = d_dx(orbital, exponent)**2 + d_dz(orbital, exponent)**2
    return np.sum(VOLUME * (0.5*gradient2 - charge/r * psi**2))


def grid_energy(charge, ell):
    """Lowest eigenvalue of the finite-difference radial Hamiltonian."""
    h = 0.005
    rr = h * np.arange(1, 8000)
    diagonal = 1/h**2 + ell*(ell + 1)/(2*rr**2) - charge/rr
    off = np.full(rr.size - 1, -0.5/h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


# Operator identities on an arbitrary function.
x_, y_, z_ = sp.symbols('x y z', real=True)
q_ = sp.symbols('q', positive=True)
F = sp.Function('F')(x_, y_, z_)
potential = -q_ / sp.sqrt(x_**2 + y_**2 + z_**2)


def hamiltonian(g):
    return -sum(sp.diff(g, v, 2) for v in (x_, y_, z_))/2 + potential*g


comm_z = z_*hamiltonian(F) - hamiltonian(z_*F)
comm_d = sp.diff(hamiltonian(F), z_) - hamiltonian(sp.diff(F, z_))
force = q_*z_ / (x_**2 + y_**2 + z_**2)**sp.Rational(3, 2)
assert sp.simplify(sp.expand(comm_z - sp.diff(F, z_))) == 0
assert sp.simplify(sp.expand(comm_d - force*F)) == 0

# Surface term left by moving H to the other side of d/dz acting on 1s.
t = sp.symbols('t', positive=True)
g_rad = sp.diff(sp.exp(-t), t)
chi_rad = t*sp.exp(-t/2)
surface = sp.simplify(t**2*(chi_rad*sp.diff(g_rad, t)
                            - g_rad*sp.diff(chi_rad, t)))
assert sp.limit(surface, t, 0) == 0 and sp.limit(surface, t, sp.oo) == 0

# General closed integrals and normalisation against quadrature.
for a, b in [(1.0, 0.5), (1.3, 0.45), (0.8, 0.9)]:
    N, k = np.sqrt(a**3 * b**5), a + b
    closed = [32*N/k**5, -8*a*N/k**4, 4*N/(3*k**2)]
    assert np.allclose(elements(a, b), closed, rtol=1e-9, atol=0)
    assert abs(np.sum(VOLUME*orbital_1s(X, Zc, a)**2) - 1) < 1e-9
    assert abs(np.sum(VOLUME*orbital_2p(X, Zc, b)**2) - 1) < 1e-9

# Exact agreement, scaling laws and energies for two nuclear charges.
for charge in (1.0, 2.0):
    omega = 3*charge**2/8
    omega_grid = grid_energy(charge, 1) - grid_energy(charge, 0)
    # The grid energy error is of order h^2 Z^4/8, at most 5e-5 here.
    assert abs(omega_grid - omega) < 2e-4
    D = 128*np.sqrt(2)/(243*charge)
    assert np.allclose(forms(elements(charge, charge/2), charge, omega),
                       D, rtol=1e-9, atol=0)
    for s in (0.8, 0.95, 1.05, 1.2):
        eps = s - 1
        raw = elements(s*charge, s*charge/2)
        assert np.allclose(forms(raw, charge, omega)/D, [1/s, s, s**2],
                           rtol=1e-9, atol=0)
        e1 = mean_energy(orbital_1s, s*charge, charge)
        e2 = mean_energy(orbital_2p, s*charge/2, charge)
        assert abs(e1 + charge**2/2*(1 - eps**2)) < 1e-8
        assert abs(e2 + charge**2/8*(1 - eps**2)) < 1e-8
        assert np.allclose(forms(raw, charge, e2 - e1)/D,
                           [1/s, 1/(1 - eps), 1/(1 - eps)**2],
                           rtol=1e-7, atol=0)
        assert np.allclose(forms(raw, s*charge, s**2*omega), D/s,
                           rtol=1e-9, atol=0)
        assert abs(2*abs(raw[0]*raw[1]) - 2*omega*D**2) < 1e-9

# Sensitivity to each exponent separately, by central differences.
d = 1e-4
sens_a = (np.log(np.abs(elements(1 + d, 0.5)))
          - np.log(np.abs(elements(1 - d, 0.5)))) / (2*d)
sens_b = (np.log(np.abs(elements(1, 0.5*(1 + d))))
          - np.log(np.abs(elements(1, 0.5*(1 - d))))) / (2*d)
assert np.allclose(sens_a, [-11/6, -1/6, 1/6], atol=1e-6)
assert np.allclose(sens_b, [5/6, 7/6, 11/6], atol=1e-6)

# Mean radius of each integrand, derivative acting on 1s.
mean_r = elements(1.0, 0.5, 1) / elements(1.0, 0.5)
assert np.allclose(mean_r, np.array([5, 4, 2])/1.5, rtol=1e-9)

# Worked example: hydrogen.
omega = 3/8
raw0 = elements(1.0, 0.5)
exact = forms(raw0, 1.0, omega)
D = exact[0]
hartree_ev = constants.physical_constants['Hartree energy in eV'][0]
bohr = constants.physical_constants['Bohr radius'][0]
names = ('length', 'velocity', 'acceleration')
print("Hydrogen with a fixed nucleus, Z = 1, exact functions")
print(f"omega = {omega:.6f} hartree = {omega*hartree_ev:.4f} eV")
print(f"omega from radial grid = {grid_energy(1.0,1)-grid_energy(1.0,0):.6f}"
      " hartree")
print(f"<2p|z|1s> = {raw0[0]:.6f} bohr")
print(f"<2p|d/dz|1s> = {raw0[1]:.6f} 1/bohr")
print(f"<2p|z/r^3|1s> = {raw0[2]:.6f} 1/bohr^2")
for name, value in zip(names, exact):
    print(f"D, {name} form = {value:.6f} bohr")
print(f"e*D = {D*bohr*constants.e:.4e} C m")
print(f"oscillator strength 1s-2p = {2*omega*D**2:.6f} (no unit)")
for eps in (0.05, -0.05):
    s = 1 + eps
    raw = elements(s, s/2)
    e1 = mean_energy(orbital_1s, s, 1.0)
    e2 = mean_energy(orbital_2p, s/2, 1.0)
    fixed = forms(raw, 1.0, omega)
    own = forms(raw, 1.0, e2 - e1)
    print(f"Scaled exponents, eps = {eps:+.2f}: 1s {s:.3f}, "
          f"2p {s/2:.3f} 1/bohr")
    print(f"  <H>: 1s {e1:.6f}, 2p {e2:.6f}, omega_s {e2-e1:.6f} hartree")
    for i, name in enumerate(names):
        print(f"  {name}, exact omega: D = {fixed[i]:.6f} bohr, "
              f"error {100*(fixed[i]/D-1):+.3f} %")
        print(f"  {name}, omega_s: D = {own[i]:.6f} bohr, "
              f"error {100*(own[i]/D-1):+.3f} %")
    strengths = 2*omega*fixed**2
    print("  f (exact omega) length, velocity, acceleration = "
          + ", ".join(f"{v:.6f}" for v in strengths))
    print(f"  f mixed length-velocity = {2*abs(raw[0]*raw[1]):.6f}")
    same = forms(raw, s, s**2*omega)
    print("  D with charge s and s^2 omega, three forms = "
          + ", ".join(f"{v:.6f}" for v in same) + " bohr")
print("Log sensitivities to 1s exponent, 2p exponent, and sum (no unit)")
for i, name in enumerate(names):
    print(f"  {name}: {sens_a[i]:+.4f}, {sens_b[i]:+.4f}, "
          f"{sens_a[i]+sens_b[i]:+.4f}")
print("Mean radius of integrand: "
      + ", ".join(f"{n} {v:.4f}" for n, v in zip(names, mean_r)) + " bohr")
print("checks complete")
```

Output:

```
Hydrogen with a fixed nucleus, Z = 1, exact functions
omega = 0.375000 hartree = 10.2043 eV
omega from radial grid = 0.374997 hartree
<2p|z|1s> = 0.744936 bohr
<2p|d/dz|1s> = -0.279351 1/bohr
<2p|z/r^3|1s> = 0.104757 1/bohr^2
D, length form = 0.744936 bohr
D, velocity form = 0.744936 bohr
D, acceleration form = 0.744936 bohr
e*D = 6.3158e-30 C m
oscillator strength 1s-2p = 0.416197 (no unit)
Scaled exponents, eps = +0.05: 1s 1.050, 2p 0.525 1/bohr
  <H>: 1s -0.498750, 2p -0.124687, omega_s 0.374063 hartree
  length, exact omega: D = 0.709462 bohr, error -4.762 %
  length, omega_s: D = 0.709462 bohr, error -4.762 %
  velocity, exact omega: D = 0.782182 bohr, error +5.000 %
  velocity, omega_s: D = 0.784143 bohr, error +5.263 %
  acceleration, exact omega: D = 0.821291 bohr, error +10.250 %
  acceleration, omega_s: D = 0.825413 bohr, error +10.803 %
  f (exact omega) length, velocity, acceleration = 0.377503, 0.458857, 0.505890
  f mixed length-velocity = 0.416197
  D with charge s and s^2 omega, three forms = 0.709462, 0.709462, 0.709462 bohr
Scaled exponents, eps = -0.05: 1s 0.950, 2p 0.475 1/bohr
  <H>: 1s -0.498750, 2p -0.124687, omega_s 0.374063 hartree
  length, exact omega: D = 0.784143 bohr, error +5.263 %
  length, omega_s: D = 0.784143 bohr, error +5.263 %
  velocity, exact omega: D = 0.707689 bohr, error -5.000 %
  velocity, omega_s: D = 0.709462 bohr, error -4.762 %
  acceleration, exact omega: D = 0.672304 bohr, error -9.750 %
  acceleration, omega_s: D = 0.675678 bohr, error -9.297 %
  f (exact omega) length, velocity, acceleration = 0.461160, 0.375618, 0.338995
  f mixed length-velocity = 0.416197
  D with charge s and s^2 omega, three forms = 0.784143, 0.784143, 0.784143 bohr
Log sensitivities to 1s exponent, 2p exponent, and sum (no unit)
  length: -1.8333, +0.8333, -1.0000
  velocity: -0.1667, +1.1667, +1.0000
  acceleration: +0.1667, +1.8333, +2.0000
Mean radius of integrand: length 3.3333, velocity 2.6667, acceleration 1.3333 bohr
checks complete
```
